\section*{Mass gains of the trimethylaluminium and water steps in alumina growth}

\section*{Problem}

An alumina film is grown by alternating pulses of trimethylaluminium, Al(CH$_3$)$_3$ (TMA), and water, with a purge after each pulse. During the TMA step, surface hydroxyls react with methyl groups and 1.5 molecules of methane leave per TMA adsorbed, on average. During the water step the remaining methyls are removed, again as methane.

Let $g_T$ and $g_W$ be the net mass gains of the film in the TMA and water steps, per mole of aluminium deposited. Each is read after the purge, when the methane has gone.

\begin{enumerate}
\item[(a)] Show that $R=g_W/g_T\approx 0.062$.
\item[(b)] The average of 1.5 was given. Show that it follows if each TMA pulse fills the surface to the same methyl density and uses up all hydroxyls, and each water pulse turns every methyl into a hydroxyl.
\item[(c)] Show that the two gains add up to the mass of the oxide formed.
\end{enumerate}

Use the rounded atomic weights H 1.008, C 12.011, O 15.999 and Al 26.982 g/mol. No group is buried in the film, hydroxyls do not condense with each other, and no molecular water stays on the surface.

\section*{Hints}

\begin{enumerate}
\item Weigh what arrives and subtract what leaves. The gain $g_T$ is that of the whole TMA step, so it includes the methyls still attached to aluminium.
\item In the water step, ask what happens to the mass when one CH$_3$ group is replaced by one OH group.
\item For (b), count methyls. Those brought by TMA either leave as methane or stay on the surface.
\item For (c), write the molar masses in terms of atomic masses before inserting numbers.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The two gains}

Let $x$ be the average number of methane molecules released per TMA in the first step. Each one takes its hydrogen from a surface hydroxyl and its methyl from TMA:
\begin{equation}
x\,\mathrm{OH}+\mathrm{Al(CH_3)_3}\;\rightarrow\;
\mathrm{O}_x\mathrm{Al(CH_3)}_{3-x}+x\,\mathrm{CH_4}.
\end{equation}
The oxygen was on the surface before the pulse and does not count as a gain. With molar masses $M_T$, $M_W$ and $M_M$ for TMA, water and methane,
\begin{equation}
g_T=M_T-xM_M .
\label{eq:gt}
\end{equation}

The surface now carries $3-x$ methyls per new aluminium atom. Water exchanges them one for one,
\begin{equation}
\mathrm{Al{-}CH_3}+\mathrm{H_2O}\;\rightarrow\;\mathrm{Al{-}OH}+\mathrm{CH_4},
\end{equation}
so each exchange adds one water mass and removes one methane mass:
\begin{equation}
g_W=(3-x)(M_W-M_M).
\label{eq:gw}
\end{equation}
At $x=1.5$, also $3-x=1.5$, and
\begin{equation}
R=\frac{1.5\,(M_W-M_M)}{M_T-1.5\,M_M}.
\label{eq:R}
\end{equation}

The molar masses are $M_T=72.087$, $M_W=18.015$ and $M_M=16.043$ g/mol. Hence
\begin{align}
g_T&=72.087-24.064=48.023\ \text{g/mol},\\
g_W&=1.5\,(18.015-16.043)=1.5\times1.972=2.958\ \text{g/mol},\\
R&=\frac{2.958}{48.023}=0.0616\approx0.062 .
\end{align}

The water step takes up 1.5 water molecules per aluminium atom, about 27 g/mol, but loses about 24 g/mol of methane. The small ratio is the remainder of this near cancellation. In atomic masses, written with the element symbols,
\begin{align}
M_W-M_M&=(\mathrm{O}+2\mathrm{H})-(\mathrm{C}+4\mathrm{H})
=\mathrm{O}-\mathrm{C}-2\mathrm{H},\\
M_T-1.5M_M&=(\mathrm{Al}+3\mathrm{C}+9\mathrm{H})
-(1.5\,\mathrm{C}+6\mathrm{H})
=\mathrm{Al}+1.5\,\mathrm{C}+3\mathrm{H}.
\end{align}
The first line is the mass difference between an OH and a CH$_3$ group, which are nearly equally heavy.

\subsection*{(b) Where the average of 1.5 comes from}

Take a fixed area. Let $H$ be the number of hydroxyls before a TMA pulse, $K$ the number of methyls that the surface holds when saturated, and $N$ the number of TMA molecules adsorbed. They bring $3N$ methyls. Of these, $H$ leave as methane, one for each hydroxyl consumed, and $K$ stay:
\begin{equation}
3N=H+K .
\label{eq:balance}
\end{equation}
The average release per TMA is therefore
\begin{equation}
x=\frac{H}{N}=\frac{3H}{H+K}.
\label{eq:x}
\end{equation}
The following water pulse turns the $K$ methyls into $K$ hydroxyls. The next TMA pulse starts with $H=K$, and
\begin{equation}
x=\frac{3K}{2K}=\frac32 .
\end{equation}

This holds from the second cycle on, whatever the initial hydroxyl density. It does not require any single molecule to behave in an average way: one may lose no methyl, by attaching at an oxygen bridge, and another may lose one, two or three. An atom-counting simulation with such random losses, started at $H/K=0.60$, gives $x=1.1250$, $1.5000$ and $1.5000$ in the first three cycles. The first value agrees with Eq.~(\ref{eq:x}), $3\times0.60/1.60=1.125$.

Unless it starts with $H=K$, the first cycle has a different mass ratio, because Eqs.~(\ref{eq:gt}) and (\ref{eq:gw}) must be used with its own $x$:
\begin{equation}
R_1=\frac{1.875\times1.972}{72.087-1.125\times16.043}
=\frac{3.698}{54.039}=0.068 .
\end{equation}
On a surface without hydroxyls, $x=0$ and the ratio is $3\times1.972/72.087=0.082$. For $H\gg K$, $x$ tends to 3, few methyls remain for water to remove, and the ratio tends to zero. The value 0.062 belongs to the repeating cycle.

\subsection*{(c) The mass of the oxide}

Add the gains at $x=1.5$:
\begin{align}
g_T+g_W&=M_T-1.5M_M+1.5M_W-1.5M_M\nonumber\\
&=M_T+1.5M_W-3M_M\nonumber\\
&=(\mathrm{Al}+3\mathrm{C}+9\mathrm{H})+(1.5\,\mathrm{O}+3\mathrm{H})
-(3\mathrm{C}+12\mathrm{H})\nonumber\\
&=\mathrm{Al}+1.5\,\mathrm{O}.
\end{align}
Carbon and hydrogen cancel, and one unit of AlO$_{1.5}$, half of Al$_2$O$_3$, remains. Numerically, $48.023+2.958=50.981$ g/mol. The TMA step thus supplies 94\,\% of the cycle's mass gain, although all the oxygen that the film gains over a cycle arrives with water. The methyls left by the TMA step stand in for most of the mass of that oxygen until water replaces them.

\section*{Variation 1: imperfect exchange}

\emph{Suppose that a fraction $q=0.02$ of the new surface groups is lost in each cycle. How far does $R$ move?}

Consider first three kinds of loss: hydroxyls condense in pairs, $2\,\mathrm{OH}\rightarrow\mathrm{O}+\mathrm{H_2O}$, before the water-step reading; hydroxyls are buried; or methyls escape exchange and are buried. The methyl capacity $K$ is held fixed. In each case the next TMA pulse finds $H=(1-q)K$ reactive hydroxyls, and Eq.~(\ref{eq:x}) gives
\begin{equation}
x=\frac{3(1-q)}{2-q}=\frac{2.94}{1.98}=1.4848,
\qquad 3-x=\frac{3}{2-q}=1.5152 .
\end{equation}
The TMA gain is the same in all three, $g_T=M_T-xM_M=48.266$ g/mol. The water gains differ.

\textit{Condensation.} The exchange adds $(3-x)(M_W-M_M)$. The number of hydroxyls lost per aluminium atom is $q(3-x)$. Since $x=(1-q)(3-x)$, this number equals $(3-x)-x=3-2x$. Two hydroxyls make one water molecule, so $1.5-x$ molecules leave:
\begin{align}
g_W&=(3-x)(M_W-M_M)-(1.5-x)M_W\nonumber\\
&=1.5M_W-(3-x)M_M=2.715\ \text{g/mol},
\end{align}
and $R=2.715/48.266=0.05625$, which is 8.7\,\% below the ideal value.

\textit{Buried hydroxyl.} All methyls are exchanged and no mass leaves afterwards, so $g_W=(3-x)(M_W-M_M)=2.988$ g/mol and $R=0.0619$, a rise of 0.5\,\%.

\textit{Buried methyl.} Only $(1-q)(3-x)=x$ methyls are exchanged, so $g_W=x(M_W-M_M)=2.928$ g/mol and $R=0.0607$, a fall of 1.5\,\%.

A fourth departure is molecular water that survives the purge. For simplicity, let it leave unreacted during the next TMA step. In a reactor it can also react with TMA, which changes the numbers below somewhat but still raises the ratio. Let there be $q$ such molecules per new hydroxyl, or $1.5q=0.03$ per aluminium atom. Then $x$ stays at 1.5, and a mass of $0.03\times18.015=0.54$ g/mol is added to the water gain and taken from the TMA gain:
\begin{equation}
R=\frac{2.958+0.540}{48.023-0.540}=0.0737,
\end{equation}
which is 19.6\,\% above the ideal value.

The difference in size has a simple origin. Burial moves no whole water molecule. It changes the number of exchanges, each worth 1.972 g/mol, which shifts $g_W$ by $+1.0$\,\% or $-1.0$\,\%, and it lowers $x$, which raises $g_T$ by 0.5\,\%. Condensation and held water instead remove or add whole water molecules, each worth 18.015 g/mol, and so upset the near cancellation found in (a). Their effects have opposite signs and can offset each other. With condensation at $q=0.02$, about 0.009 held molecules per new hydroxyl that later leave unreacted restore $R=0.0616$ while $x=1.485$. If the held water reacts with TMA instead, it returns the lost hydrogen and the offset brings $x$ back to 1.5. A measured ratio of 0.062 is therefore consistent with $x=1.5$, but does not prove it where held water can leave unreacted.

\section*{Variation 2: reading the ratio on a quartz crystal}

\emph{The film grows by 0.11 nm per cycle with a density of 3.0 g/cm$^3$ on one face of a 6 MHz quartz plate near 450 K. What frequency steps are expected, and what temperature drift would imitate the water step?}

The areal gain per cycle is the density times the thickness, $3.0\times1.1\times10^{-8}$ g/cm$^2=33.0$ ng/cm$^2$. It divides in the ratio of the gains:
\begin{equation}
m_T=33.0\times\frac{48.023}{50.981}=31.09\ \text{ng/cm}^2,\qquad
m_W=33.0-31.09=1.91\ \text{ng/cm}^2 .
\end{equation}
The aluminium density per cycle is about 3.9 nm$^{-2}$, and 1.5 times this, about 6 nm$^{-2}$, is the density of methyls left by the TMA step.

For the frequency, let the plate have thickness $d$, density $\rho$, shear modulus $\mu$ and shear-wave speed $v=\sqrt{\mu/\rho}$. Its displacement is $u\propto\cos(kz)$, with $k=\omega/v$, so that the face $z=0$ is free of stress. At $z=d$ the plate drives a thin rigid film of areal mass $m$. Newton's law for the film, $-\mu u'=m\ddot u=-m\omega^2u$, gives
\begin{equation}
-\mu k\sin(kd)=m\omega^2\cos(kd)
\quad\Rightarrow\quad
\tan(kd)=-\frac{\omega m}{Z},\qquad Z=\sqrt{\rho\mu},
\end{equation}
because $\mu k=\omega Z$. Without the film, $kd=\pi$ at the frequency $f_0=v/(2d)$, hence $kd=\pi f/f_0$. For a small shift $\Delta f=f-f_0$, the tangent is $\pi\Delta f/f_0$ to first order, and $\omega$ on the right may be replaced by $2\pi f_0$:
\begin{equation}
\Delta f=-\frac{2f_0^2}{Z}\,m .
\end{equation}
Take $\rho=2.648$ g/cm$^3$ and $\mu=2.947\times10^{11}$ g/(cm\,s$^2$) as given inputs for the plate. The frequency then drops by about 2.5 Hz in the TMA step and by about 0.16 Hz (0.156 Hz before rounding) in the water step. The factor $2f_0^2/Z$ cancels in their ratio, as does a roughness factor that multiplies the area equally in both steps.

Suppose that the crystal's frequency changes by 1 ppm/K, an assumed rough figure. This is 6.0 Hz/K, so a drift of
\begin{equation}
\frac{0.156\ \text{Hz}}{6.0\ \text{Hz/K}}=0.026\ \text{K}
\end{equation}
between two readings is as large as the whole water signal. A drift of a tenth of this would change the apparent water gain by 10\,\%. The sensitivity depends on the cut of the plate and on the temperature. A plate cut for use at room temperature can change by several ppm/K near 450 K, and the drift that imitates the water step is then smaller in proportion, about 0.004 K at 7 ppm/K.

The growth per cycle and the density are rough typical values for alumina grown from TMA and water near 450 K. They set the size of the signal but do not enter $R$; the temperature itself is not used in the calculation. Three assumptions behind the ideal ratio need checking in a real reactor: that every new hydroxyl survives until the next TMA pulse, that no molecular water is held on the surface, and that water does not add across Al--O--Al bridges. The last process is the reverse of condensation and gives $H>K$ and $x>1.5$; with 2\,\% extra hydroxyls, the condensation formulas at $q=-0.02$ give $R=0.067$, a rise of 8.6\,\%. Heating drives hydroxyls to condense, while a short purge or a cool surface favours held water. At the assumed level of 2\,\%, condensation before the water-step reading moves $R$ to 0.056, and held water that later leaves unreacted moves it to 0.074. The first shift is just under 10\,\% and the second is about twice as large. To test the predicted ratio to within 10\,\%, such condensation must therefore not go much above this level, held water must stay well below it, and the crystal temperature must be steady. The numerical output lists the values used here.

\section*{Computed results}
\begin{verbatim}
Atomic weight H: 1.008 g/mol
Atomic weight C: 12.011 g/mol
Atomic weight O: 15.999 g/mol
Atomic weight Al: 26.982 g/mol
Molar mass TMA: 72.087 g/mol
Molar mass water: 18.015 g/mol
Molar mass methane: 16.043 g/mol
Gain per methyl exchanged: 1.972 g/mol
Methane mass lost in TMA step: 24.064 g/mol Al
TMA-step gain: 48.023 g/mol Al
Water-step gain: 2.958 g/mol Al
Cycle gain (AlO1.5): 50.981 g/mol Al
Mass-gain ratio R: 0.06160 (no unit)
Simulated R, last cycle: 0.06160
Initial OH / methyl capacity: 0.60
Simulated CH4 per TMA, cycle 1: 1.1250
Simulated CH4 per TMA, cycle 2: 1.5000
Simulated CH4 per TMA, cycle 3: 1.5000
Leak fraction q: 0.020
condensation: x = 1.4848, R = 0.05625, change = -8.7 %
  gains TMA, water: 48.266, 2.715 g/mol Al
buried hydroxyl: x = 1.4848, R = 0.06190, change = +0.5 %
  gains TMA, water: 48.266, 2.988 g/mol Al
buried methyl: x = 1.4848, R = 0.06067, change = -1.5 %
  gains TMA, water: 48.266, 2.928 g/mol Al
held water: x = 1.5000, R = 0.07368, change = +19.6 %
  gains TMA, water: 47.482, 3.498 g/mol Al
Growth temperature (rough): 450 K
Growth per cycle (rough): 0.11 nm
Film density (rough): 3.0 g/cm3
Areal gain per cycle: 33.00 ng/cm2
Areal gain, TMA step: 31.09 ng/cm2
Areal gain, water step: 1.91 ng/cm2
Al added per cycle: 3.90 per nm2
Methyls after TMA step: 5.85 per nm2
Crystal frequency: 6.0 MHz
Quartz density: 2.648 g/cm3
Quartz shear modulus: 2.947e+11 g/(cm s2)
Frequency drop, TMA step: 2.534 Hz
Frequency drop, water step: 0.156 Hz
Assumed thermal sensitivity: 1.0 ppm/K
Thermal frequency shift: 6.0 Hz/K
Drift imitating water step: 0.0260 K
\end{verbatim}
